# What a negative neutral-defect formation energy says about the host crystal

**Question**

I am modelling nitrogen loss from a TiN barrier film on a Ti liner at 1000 K. My rough inputs are a nitrogen-vacancy formation energy of 2.5 eV when the removed atom ends up in N$_2$, a TiN formation energy of $-3.5$ eV per formula unit, and a lattice constant of 0.424 nm. The phases Ti, TiN and N$_2$ allow a nitrogen chemical potential between $-3.5$ and 0 eV, measured from half an N$_2$ molecule. I chose $-3.0$ eV to represent titanium-rich conditions.

The vacancy formation energy is then $-0.5$ eV, and $N_s\exp(-E_f/kT)$ gives $1.7\times10^{25}$ vacancies per cm$^3$. The crystal has only $5.2\times10^{22}$ nitrogen sites per cm$^3$. Is the film simply very defective, so that I should cap the result at the site density? Or does the negative sign mean something else?

**Answer**

Capping the result keeps the assumption that has failed. The formula counts rare, independent vacancies in a stable TiN crystal. Your negative energy says that, at this chemical potential, perfect TiN is not the stable state about which to count them. To see why, separate three things: the energy of one vacancy, the statistics of many, and the stability of the host.

**The energy of one vacancy**

Let $\mu$ be the nitrogen chemical potential relative to half an N$_2$ molecule. Removing a nitrogen atom costs $E_0=2.5$ eV if the atom goes to that reference state. If it goes to your reservoir instead, its energy there differs by $\mu$, so

$$E_f=E_0+\mu=2.5-3.0=-0.5\ \text{eV}.$$

The sign of $\mu$ is positive here because the reservoir gains the atom. At zero temperature, the quantity to minimize at fixed $\mu$ and a fixed number of Ti atoms is the grand potential $\Omega=E-\mu N_{\rm N}$, where $N_{\rm N}$ is the number of nitrogen atoms in the crystal and energies are measured from the same reference. The formation energy is therefore the change of $\Omega$ caused by one isolated vacancy.

**Where the dilute formula comes from**

Take $M$ nitrogen sites, let each be filled or vacant, and ignore interactions and vibrational entropy. There are $\binom{M}{n}$ ways to place $n$ vacancies. With $z=e^{-E_f/kT}$, the grand partition function relative to the perfect host is

$$\Xi=\sum_{n=0}^{M}\binom{M}{n}z^n=(1+z)^M .$$

Differentiating with respect to $\ln z$ brings down a factor $n$, so the vacant fraction is

$$x=\frac{\langle n\rangle}{M}=\frac{z}{M}\frac{d\ln\Xi}{dz}=\frac{z}{1+z}.$$

The familiar law $x\simeq z$ follows when $z\ll1$. At 1000 K, $kT=0.08617$ eV, and your case gives

$$z=\exp(0.5/0.08617)\simeq331 .$$

This is 331 vacancies per available site. Keeping the denominator gives $x=331/332=0.997$, which respects the number of sites but describes a crystal that has lost nearly all its nitrogen. It still charges every vacancy the energy of an isolated one, although almost every vacancy would now have vacant neighbours. Site counting has been repaired; the energy has not.

**Why the sign is a statement about the host**

Place $n$ vacancies on a regular array with spacing $R$. Their total effect on the grand potential is

$$\Delta\Omega=n\,[E_f+w(R)],$$

where $w(R)$ is the interaction energy per vacancy. Assume that $w(R)\to0$ as $R\to\infty$; without this, an isolated-vacancy energy would not be defined as the limit of ever larger supercells. If $E_f<0$, some finite spacing makes $|w|<|E_f|$, and then $\Delta\Omega<0$. At that fixed spacing, $n$ grows in proportion to the volume. A crystal with a finite fraction of vacancies therefore has a lower grand potential per unit volume than the perfect host.

Strong repulsion at short range does not spoil the argument. Suppose two vacancies at the nearest-neighbour distance $d=a/\sqrt2$ repel by 5 eV, and the repulsion falls as $(d/r)^6$. For a simple cubic array of spacing $ma$, a direct lattice sum gives these values of $E_f+w$:

- $m=1$, $x=1/4$: $+2.1$ eV per vacancy.
- $m=2$, $x=1/32$: $-0.459$ eV per vacancy.
- $m=4$, $x=1/256$: $-0.499$ eV per vacancy.

Doubling the spacing divides $w$ by $2^6=64$, which is why the second array is already favourable. Repulsion limits how many vacancies accumulate, but it cannot make the perfect host the minimum.

A supercell calculation of the vacancy energy has the same content. A periodic supercell with one vacancy is itself a crystal with a definite composition. If its formation energy, before any extrapolation to infinite size, is negative at your $\mu$, that crystal has a lower $\Omega$ than the host within the same level of theory.

**What your list of phases missed**

Let $H=-3.5$ eV be the formation energy of TiN. Per Ti atom, the grand potential is $H-\mu$ for TiN and zero for Ti metal. TiN beats the metal if $H-\mu<0$, or $\mu>H$. At zero temperature, avoiding the release of N$_2$ requires $\mu<0$; at 1000 K and 1 atm the gas lowers this ceiling to about $-1.0$ eV, but the floor is what matters here. This is your window, $-3.5<\mu<0$ eV.

Stability against widely spaced vacancies adds the condition $E_0+\mu>0$, or $\mu>-E_0$. If vacancies repel, denser arrangements impose no stricter condition, since their energy per vacancy is higher. At zero temperature the window becomes

$$\max(H,-E_0)<\mu<0,\qquad\text{here}\qquad -2.5<\mu<0\ \text{eV}.$$

Your choice of $-3.0$ eV lies in the first window but outside the second. Other compounds could narrow the window further; adding a competitor cannot widen it.

There is an equivalent chemical reading. Consider Ti$_4$N$_3$, obtained by removing one nitrogen atom in four from TiN, with no two vacancies being nearest neighbours. If only nearest neighbours interact, its energy is $4H+E_0$, so

$$\text{Ti}+3\,\text{TiN}\rightarrow\text{Ti}_4\text{N}_3,\qquad
\Delta E=(4H+E_0)-3H=H+E_0=-1.0\ \text{eV}.$$

This is also the vacancy formation energy at the supposed Ti/TiN boundary, $\mu=H$. Its negative sign says that Ti and perfect TiN would lower their energy by reacting, so they cannot define an equilibrium boundary.

**Where accumulation stops in a simple model**

The sign of $E_f$ does not determine the final composition. For that you need interactions. Let each nearest-neighbour vacancy pair cost $V=0.25$ eV, a round model value, and neglect longer-ranged interactions.

The nitrogen sites form an fcc lattice, which can be analysed through its tetrahedra of four mutual nearest neighbours. Each site belongs to eight tetrahedra and each nearest-neighbour bond to two. A tetrahedron with $m$ vacancies contains $m(m-1)/2$ vacancy pairs. Sharing site energies among eight tetrahedra and pair energies between two gives its contribution

$$\omega_m=\frac{E_f}{8}m+\frac V2\,\frac{m(m-1)}2
=\frac{E_f}{8}m+\frac V4m(m-1).$$

Adding one more vacancy changes this by

$$\omega_{m+1}-\omega_m=\frac{E_f}{8}+\frac{V}{2}m .$$

The step from $m=0$ to 1 is favourable when $E_f<0$. The step from 1 to 2 is favourable only when $E_f<-4V$. For $-4V<E_f<0$, each tetrahedron is therefore best with one vacancy. All of them can have this at once: divide the fcc lattice into four simple cubic sublattices and empty one. Every tetrahedron has one site on each sublattice, so the arrangement reaches the lower bound, with $x=1/4$. It is not the only one that does: shifting every other layer of vacancies, so that they still avoid being nearest neighbours, costs nothing in this model.

Your $-0.5$ eV lies between $-4V=-1.0$ eV and zero. There are two tetrahedra per nitrogen site, so the gain is $2E_f/8=E_f/4=-0.125$ eV per site. The grand potentials per Ti atom are then

- Ti metal: 0 eV.
- Perfect TiN: $-3.5+3.0=-0.500$ eV.
- Ti$_4$N$_3$: $-0.500-0.125=-0.625$ eV.

Exact enumeration of a periodic cell with 16 nitrogen sites shows the same process one vacancy at a time. The lowest $\Delta\Omega$ for zero to six vacancies is $0,-0.5,-1.0,-1.5,-2.0,-1.5,-1.0$ eV. The first four vacancies avoid one another. The fifth has four vacant neighbours and costs $E_f+4V=+0.5$ eV.

**What changes at 1000 K**

At finite temperature, configurational entropy produces some vacancies even when $E_f>0$. Their mere presence is not an instability. The zero-temperature distinction is whether $x$ tends to zero or to a finite value as $T\to0$. At finite temperature $E_f=0$ is not a phase boundary: in the interacting model at 1000 K, $x$ rises smoothly through $E_f=0$, where it is about 0.12, and the vacancies stay disordered down to about $E_f=-0.15$ eV ($x\simeq0.17$); they are ordered by $-0.2$ eV.

For the interacting model at 1000 K, I used heat-bath Monte Carlo on a periodic crystal with 864 nitrogen sites. Cooling from 3000 K, with an initially perfect crystal, and starting at 1000 K from ordered Ti$_4$N$_3$ both gave $x=0.2515$. In the second run, one sublattice was 99.4% vacant and the other three were each about 0.4% vacant. The density is

$$0.2515\times5.248\times10^{22}=1.32\times10^{22}\ \text{cm}^{-3}.$$

The dilute law overestimates this by a factor of about 1300. It also misses that, for this $V$, the vacancies have ordered into a different phase. The ordering depends on the chosen repulsion: with $V=0.18$ eV at the same $E_f$ and temperature they remain disordered, at $x\simeq0.30$. Capping at the site density would still be wrong by a factor of four in this model.

**A positive energy is not automatically safe**

The dilute law needs $z$ to be small enough for interactions to be negligible as well. To find the first correction, keep terms up to two vacancies. Of the $M(M-1)/2$ pairs of sites, $6M$ are nearest neighbours and carry the factor $e^{-V/kT}$. Hence

$$\Xi=1+Mz+z^2\left[\frac{M(M-1)}2-6M\left(1-e^{-V/kT}\right)\right]+\cdots .$$

In $\ln\Xi$, the term $-(Mz)^2/2$ cancels the part proportional to $M^2$:

$$\frac{\ln\Xi}{M}=z-z^2\left[\frac12+6\left(1-e^{-V/kT}\right)\right]+\cdots .$$

Applying $z\,d/dz$ gives

$$x=z-Bz^2+\cdots,\qquad B=1+12\left(1-e^{-V/kT}\right).$$

The 1 comes from site blocking and the 12 from the neighbours of a vacancy. Here $B=12.34$. The first correction is 10% of $z$ when $Bz=0.1$, or

$$E_f=kT\ln(10B)=0.415\ \text{eV}.$$

At this temperature and repulsion, that corresponds to $\mu=0.415-2.5=-2.085$ eV, well above the zero-temperature stability floor of $-2.5$ eV. For a slightly larger energy, $E_f=0.45$ eV, the dilute law gives $x=0.00540$, the corrected formula 0.00504 and converged Monte Carlo 0.00506; the remaining gap is the size of the $z^3$ term.

Nor does $E_f>0$ prove stability. Reverse the interaction to an attraction of 0.25 eV per pair and take $E_f=+0.5$ eV. An isolated vacancy is unfavourable, but emptying every nitrogen site changes $\Omega$ per site by

$$E_f+6V=0.5-6(0.25)=-1.0\ \text{eV}.$$

The factor is six because each site has twelve neighbours and each pair is shared by two sites. The host loses to a distant state although its first defect costs energy. This is a generic lattice illustration, not a possible TiN: with the $H$ and $E_0$ above, the emptied crystal would be titanium with energy $H+E_0+6V=-2.5$ eV per atom relative to Ti metal, and avoiding a negative value requires $V\ge1/6$ eV. A positive energy is thus necessary for stability against isolated defects, but a comparison with other phases is still required.

**A case where the dilute law works**

Suppose the film is instead in equilibrium with N$_2$ at 1000 K and 1 Torr. For an ideal diatomic gas,

$$\mu=\frac{kT}{2}\ln\!\left(\frac{p\lambda^3}{kT\,q}\right),\qquad
q=\frac{kT}{2B_r}\,\frac1{1-e^{-\epsilon/kT}} .$$

Here $\lambda=h/\sqrt{2\pi m kT}$ is the thermal wavelength of a molecule of mass $m$, $B_r=\hbar^2/2I$ is its rotational constant for moment of inertia $I$, and $\epsilon$ is its vibrational quantum. The outer factor $1/2$ converts from a molecule to an atom; the 2 beside $B_r$ accounts for identical nuclei. With a mass of 28 atomic mass units and rough values of 0.11 nm for the bond and 0.29 eV for $\epsilon$, the result is $\mu=-1.31$ eV, measured from the molecule in its vibrational ground state. If $E_0$ refers to a static total energy of N$_2$, the zero-point energy $\epsilon/4\simeq0.07$ eV per atom must be added, which alone changes $x$ below by a factor of about 0.43. Then

$$E_f=2.5-1.31=1.19\ \text{eV},\qquad x\simeq1.0\times10^{-6},$$

or $5.4\times10^{16}$ vacancies per cm$^3$. Now $Bz$ is about $10^{-5}$, and the dilute law is consistent within the model.

In the same gas model, $E_f=0$ corresponds to about $10^{-12}$ Torr, and your $\mu=-3.0$ eV to about $10^{-17}$ Torr. Such values are better understood as the effect of a nitrogen-absorbing metal than as a gas pressure one would set.

**How far this applies to a real film**

The energies above are rough values in the regime of TiN, not a computed phase diagram. Real titanium nitride does tolerate substantial nitrogen deficiency, but the ordered Ti$_4$N$_3$ found here is a consequence of the chosen interaction. A second-neighbour repulsion of 0.05 eV would add $6(0.05)/2=0.15$ eV per vacancy in that structure, leaving it favourable at $-0.35$ eV per vacancy. Shifting every other layer of vacancies leaves four such neighbours instead of six and gives $-0.40$ eV, so even the ordering pattern depends on these small terms. A formation entropy of magnitude $3k$ shifts the free energy of formation by 0.26 eV: downward if positive, upward if negative. An assumed reference-energy error of 0.3 eV could add to an upward shift and give $+0.06$ eV. The sign in this example is therefore not beyond doubt, but the dilute law would still fail, because $Bz$ would be about 6.

The Ti liner also takes up nitrogen. If each dissolved atom has an energy of $-4.5$ eV and the metal holds 0.2 N per Ti, both assumed values, its grand potential is $0.2(-4.5+3.0)=-0.30$ eV per Ti. Pure Ti is then unstable for the same reason as perfect TiN. The nitrogen-containing metal still lies above Ti$_4$N$_3$, at $-0.625$ eV per Ti, so with these numbers a liner brought to equilibrium at $\mu=-3.0$ eV would itself turn into nitride. A thin liner is also a finite reservoir, so its $\mu$ need not stay fixed as it fills.

The assumption most easily broken is equilibrium itself. With an assumed vacancy migration barrier of 3.5 eV and an attempt rate of $10^{13}$ s$^{-1}$, the jump rate is $\Gamma=10^{13}e^{-3.5/kT}$ s$^{-1}$ per neighbour. Twelve jumps of squared length $a^2/2$ give the diffusivity $D=\tfrac16\cdot12\cdot\tfrac{a^2}{2}\Gamma=a^2\Gamma$, or $4.1\times10^{-6}$ nm$^2$/s. The time scale $L^2/D$ for $L=5$ nm is about 70 days. It is very sensitive to the assumed barrier: 3.2 eV gives about 2 days and 3.0 eV about 5 hours. In this bulk estimate, which omits grain boundaries, a short anneal could leave nearly perfect TiN in place. It would be kinetically trapped, held by slow diffusion and not by a minimum of the grand potential, and its vacancy content would depend on growth and annealing history rather than on the equilibrium formula.

**What to do with your calculation**

First check that the vacancy, the host and the nitrogen reference were computed consistently, and that the sign survives a larger supercell. Then add nitrogen-deficient compounds and nitrogen-containing Ti to the phase comparison, and recompute the window. If TiN is the host you want, choose $\mu$ inside that window and confirm that $Bz\ll1$, or its equivalent for your interactions. If the process really fixes $\mu=-3.0$ eV, start from the phase that is stable there and compute defects in that phase; if that phase is a disordered, strongly nitrogen-deficient solution, compute its composition with the interactions included, since no dilute formula applies.

The argument above is for a neutral defect, which matters if you carry it over to a semiconductor. The formation energy of a singly positive donor has the form $A+E_F$, where $E_F$ is the Fermi level, so it can be negative at an assumed $E_F$ that charge balance would not permit. Adding the compensating electron at the conduction-band edge $E_c$ costs $E_c-E_F$. The sum, $A+E_c$, no longer depends on $E_F$. It is the energy of such a neutral combination, with its parts far apart, that can be used in the stability argument above.
